# Conduction-band offsets from affinities, neutrality levels and a common pinning factor

Q: Two semiconductors meet, and I know both electron affinities. If I line up the vacuum levels, the difference of the affinities is the conduction-band offset. What is missing?

A: The charge at the interface. Lining up the vacuum levels assumes that contact creates no dipole. The model used here gives each semiconductor states in its gap near the interface. At a metal contact these are the evanescent tails of the metal's band states. Between two semiconductors such tails exist only at energies where the neighbour has bands, a limit I return to when comparing with a real junction. The filling of the gap states carries charge, and opposite charges on the two sides shift one crystal's bands against the other's.

I use electron energies throughout. For semiconductor $i=a,b$, the conduction edge lies $\chi_i$ below the local vacuum level. The charge neutrality level (CNL) is the energy up to which the gap states must be filled to be neutral; it lies $\Phi_i$ below the local vacuum level. Its depth below the conduction edge is

$$b_i=\Phi_i-\chi_i .$$

The offset is $\Delta E_c=E_{c,b}-E_{c,a}$, positive when $b$ has the higher edge.

Q: A neutrality level is a property of each material. How does it enter an offset between two?

A: Through the Fermi level $E_F$, which is common to both sides in equilibrium. Let $w_i$ be the CNL minus $E_F$ in side $i$, beyond the region that holds the gap-state charge. The conduction edge lies $b_i$ above the CNL, so

$$E_{c,i}=E_F+w_i+b_i .$$

Subtracting the two edges removes $E_F$:

$$\Delta E_c=b_b-b_a+(w_b-w_a).\qquad(1)$$

This is bookkeeping. The physics lies in how much CNL mismatch, $w_b-w_a$, survives the charge transfer.

Q: Then you need the charge. Which sign does it have, and why should it be linear?

A: If the CNL lies above $E_F$, states that should be full for neutrality are empty, and the charge is positive. For small displacements, its density in units of $e$ is $n_i(z)w_i(z)$, where $n_i$ is the number of gap states per energy and volume, and $z\ge0$ is the distance from the interface into side $i$. Linear response means that $n_i$ is taken as constant in energy between $E_F$ and the CNL.

An electron's electrostatic energy is $-e$ times the potential, so Poisson's equation becomes

$$w_i''(z)=\frac{e^2}{\varepsilon_i}\,n_i(z)\,w_i(z).\qquad(2)$$

I neglect doping charge for now, so the field vanishes deep inside: $w_i'(\infty)=0$. A linear second-order equation with this condition has a single free amplitude. The interface value and the deep value are therefore both proportional to the total charge $\sigma_i$ per area:

$$w_i(0)=p_i\sigma_i,\qquad w_i\equiv w_i(\infty)=q_i\sigma_i.\qquad(3)$$

Here $w_i(0)$ is the local vacuum level at the interface plane, minus $\Phi_i$, minus $E_F$. I assume that $p_i$ and $q_i$ belong to side $i$ and do not change with its partner.

Q: Could these constants have opposite signs and make nonsense of a pinning factor?

A: No, for non-negative $n_i$. Take $w_i(\infty)>0$. Going inward from deep inside, equation (2) makes the curve convex, so its slope towards larger $z$ is never positive. Hence $w_i(0)\ge w_i(\infty)>0$, and $\sigma_i=\int n_iw_i\,dz>0$ if there are any gap states. It follows that $p_i\ge q_i>0$.

Q: Where is the pinning factor that people extract from metal contacts?

A: Put a metal of work function $\Phi_M$ against side $i$, and let its screening charge sit at the interface plane. The local vacuum level there is $E_F+\Phi_M$, so

$$w_i(0)=\Phi_M-\Phi_i .$$

By equation (3), the deep value is

$$w_i=\frac{q_i}{p_i}(\Phi_M-\Phi_i)=S_i(\Phi_M-\Phi_i),\qquad S_i=\frac{q_i}{p_i}.$$

The electron barrier is $E_{c,i}-E_F=w_i+b_i$. Inserting $\Phi_i=\chi_i+b_i$ gives

$$E_{c,i}-E_F=S_i(\Phi_M-\chi_i)+(1-S_i)b_i .$$

Thus $S_i$ is the slope of the barrier against the metal's work function, and $0<S_i\le1$.

Q: A semiconductor is not a metal. I see no right to use that slope at a heterojunction.

A: The right has to be derived. At the junction the vacuum level is continuous at the plane, because I allow no extra dipole from the bonds there. Both interface values contain the same vacuum energy and the same $E_F$, so

$$w_b(0)-w_a(0)=\Phi_a-\Phi_b .$$

With no other charge, neutrality requires $\sigma_a=-\sigma_b$. Equation (3) then gives

$$w_b(0)-w_a(0)=p_b\sigma_b-p_a\sigma_a=(p_a+p_b)\sigma_b,$$

$$w_b-w_a=q_b\sigma_b-q_a\sigma_a=(q_a+q_b)\sigma_b .$$

Dividing the second line by the first,

$$w_b-w_a=S_{ab}(\Phi_a-\Phi_b),\qquad S_{ab}=\frac{q_a+q_b}{p_a+p_b}=\frac{p_aS_a+p_bS_b}{p_a+p_b}.\qquad(4)$$

The last form uses $q_i=p_iS_i$. The pair factor is an average of the two metal factors with positive weights, so it lies between them. If $S_a=S_b=S$, the weights cancel and $S_{ab}=S$, even when $p_a\ne p_b$. This is the condition under which a common pinning factor exists for a set of materials. Otherwise $S$ must be read as the factor of the particular pair.

Q: Then finish the offset.

A: Put equation (4) into equation (1), writing $S$ for the pair factor:

$$\Delta E_c=b_b-b_a+S(\Phi_a-\Phi_b).$$

From the definition of $b_i$,

$$b_b-b_a=(\Phi_b-\chi_b)-(\Phi_a-\chi_a)=(\chi_a-\chi_b)-(\Phi_a-\Phi_b).$$

Adding the two terms in $\Phi_a-\Phi_b$,

$$\boxed{\Delta E_c=(\chi_a-\chi_b)-(1-S)(\Phi_a-\Phi_b)}\qquad(5)$$

Alternatively, replace $\Phi_a-\Phi_b$ by $(\chi_a-\chi_b)+(b_a-b_b)$ and collect terms:

$$\Delta E_c=S(\chi_a-\chi_b)+(1-S)(b_b-b_a).\qquad(6)$$

For $S=1$ the offset is $\chi_a-\chi_b$, the electron-affinity rule. For $S=0$ it is $b_b-b_a$, which puts the two CNLs at the same energy. Between these limits the offset is a weighted mean of the two rules.

Q: What does the dipole do in equation (5)?

A: It supplies the second term. Since $E_{\rm vac,i}=E_{c,i}+\chi_i$ deep inside, the vacuum step is

$$E_{\rm vac,b}-E_{\rm vac,a}=\Delta E_c+\chi_b-\chi_a=-(1-S)(\Phi_a-\Phi_b).$$

If $\Phi_a>\Phi_b$, side $b$ starts with the higher CNL and becomes positive. Positive charge lowers electron energies on that side and reduces the mismatch, which is why the step is negative.

Q: Is the result consistent if I add a third semiconductor?

A: With a common $S$, yes. Define $X_i=(1-S)b_i-S\chi_i$. Equation (6) is then $\Delta E_c=X_b-X_a$, so the offsets from $a$ to $b$ and from $b$ to $c$ add up to that from $a$ to $c$. With a different factor for each pair, no such single number per material is guaranteed, and the sum need not close.

Q: So far $p_i$ and $q_i$ are letters. Give me a model in which I can compute them.

A: Put all gap states of side $i$ in a sheet at distance $\delta_i$, with $D_i$ states per energy and area. There is no field beyond the sheet, so the deep value equals the value at the sheet. Its charge is $\sigma_i=D_iw_i$, which gives $q_i=1/D_i$.

Integrating Poisson's equation across the sheet shows that the slope just before it is $-e^2\sigma_i/\varepsilon_i$. Going back from the sheet to the plane therefore raises the energy by $e^2\delta_i\sigma_i/\varepsilon_i$. Hence

$$p_i=\frac1{D_i}+\frac{e^2\delta_i}{\varepsilon_i},\qquad S_i=\frac{1}{1+e^2\delta_iD_i/\varepsilon_i}.\qquad(7)$$

For vanishing densities there is no charge to make a dipole, and $S\to1$. For very large densities at fixed distance, a tiny displacement supplies the needed charge, and $S\to0$.

Q: Then a large density of gap states means strong pinning?

A: Not by itself. Let $\delta_i\to0$ at fixed $D_i$. Equation (7) gives $S_i\to1$, although charge still flows: two opposite sheets without separation make no potential step. The controlling quantity is $e^2\delta_iD_i/\varepsilon_i$, which contains both the density of states and the distance.

Another case shows what the metal slope assumes. Let only $D_a\to\infty$. Then $q_a\to0$ and

$$S_{ab}\to\frac{1/D_b}{1/D_b+e^2\delta_a/\varepsilon_a+e^2\delta_b/\varepsilon_b}.$$

Side $a$ now acts as a metal whose charge sits a distance $\delta_a$ behind the plane. If a real metal screens at such a depth, its measured slope is smaller than the $S_b$ defined here. Using that slope unchanged for a heterojunction would then overstate the pinning due to side $b$.

Q: Let me see numbers, for a pair I could grow.

A: Take GaAs as $a$ and AlAs as $b$ at 300 K. The inputs are model values chosen near typical ones; their last digits define the example and claim no measured accuracy. Likewise, the third digit of the results serves only to compare variants of the model. For AlAs, the conduction edge is its X minimum.

| | GaAs | AlAs |
|---|---|---|
| affinity (eV) | 4.07 | 3.50 |
| gap (eV) | 1.42 | 2.16 |
| CNL above valence edge (eV) | 0.50 | 1.05 |
| gap states ($10^{14}$ eV$^{-1}$cm$^{-2}$) | 6.0 | 4.0 |

The CNL depths below the conduction edges are $b_a=1.42-0.50=0.92$ eV and $b_b=2.16-1.05=1.11$ eV. Adding the affinities gives $\Phi_a=4.99$ eV and $\Phi_b=4.61$ eV, which differ by 0.38 eV.

Each sheet lies 0.30 nm from the plane, in a layer of relative permittivity 4.0. These two values are model choices. A density of $10^{14}$ eV$^{-1}$cm$^{-2}$ is 1 eV$^{-1}$nm$^{-2}$, so $q_a=1/6.0=0.167$ and $q_b=1/4.0=0.250$ eV nm². Equation (7) gives $p_a=1.524$ and $p_b=1.607$ eV nm². Therefore

$$S_a=\frac{0.167}{1.524}=0.109,\qquad S_b=\frac{0.250}{1.607}=0.156,$$

$$S=\frac{0.167+0.250}{1.524+1.607}=0.133 .$$

The offset is

$$\Delta E_c=0.570-(1-0.133)\times0.380=0.241\ \text{eV},$$

or $3.85\times10^{-20}$ J. The affinity rule would give 0.57 eV and CNL alignment 0.19 eV. The valence edge of GaAs lies above that of AlAs by the gap difference minus the conduction offset, $0.74-0.241=0.50$ eV.

Q: How much charge does it take to move the bands by a third of an electronvolt?

A: The transferred charge is $\sigma_b=0.380/(1.524+1.607)=0.121$ nm$^{-2}$, or $1.21\times10^{13}$ elementary charges per cm². The CNL ends $0.121\times0.167=0.020$ eV below $E_F$ in GaAs and $0.121\times0.250=0.030$ eV above it in AlAs. The surviving mismatch is about 0.05 eV; the vacuum step of $-0.329$ eV has removed the rest.

Q: The AlAs metal factor exceeds the GaAs one by about 40% of the latter. Does your common factor still mean anything here?

A: The two factors are not equal, so the correct number in this model is the pair factor. Using the GaAs factor instead gives 0.232 eV, and using the AlAs factor gives 0.249 eV. The choice matters little here because either replacement changes $S$ by only about 0.02, and this change is multiplied by $\Phi_a-\Phi_b=0.38$ eV.

Q: I distrust the sheets more. Evanescent states decay; they do not sit in a plane.

A: Then use $n(z)=N e^{-z/L}$ on each side. With $k^2=e^2N/\varepsilon$, equation (2) is $w''=k^2e^{-z/L}w$. Set $s=2kLe^{-z/2L}$, for which $ds/dz=-s/2L$. Differentiating twice,

$$w''=\frac{1}{4L^2}\left(s^2\frac{d^2w}{ds^2}+s\frac{dw}{ds}\right),\qquad k^2e^{-z/L}w=\frac{s^2}{4L^2}w .$$

Equating these gives the modified Bessel equation of order zero. Its solution $K_0(s)$ grows linearly in $z$ as $s\to0$ and would leave a field deep inside, so it is excluded. With $I_0(0)=1$, what remains is $w(z)=w(\infty)I_0(s)$. At the plane $s=x=2kL$, hence

$$S_i=\frac1{I_0(x)} .$$

For the charge, use $I_0'=I_1$, so that $w'(0)=-(x/2L)I_1(x)w(\infty)=-kI_1(x)w(\infty)$. Integrating Poisson's equation gives $-w'(0)=e^2\sigma/\varepsilon$, and therefore

$$p_i=\frac{w(0)}{\sigma}=\frac{e^2I_0(x)}{\varepsilon kI_1(x)} .$$

Equation (4) needs nothing more.

Q: And does the tail agree with the sheet?

A: The law for the offset survives, but the value of $S$ changes. Keep the same total density, $NL=D$, and set $L=\delta=0.30$ nm. Then $x^2/4=e^2\delta D/\varepsilon$, and the series of the Bessel function gives

$$\frac1{S_{\rm tail}}=1+\frac{x^2}{4}+\frac{x^4}{64}+\cdots=\frac1{S_{\rm sheet}}+\frac{x^4}{64}+\cdots .$$

All further terms are positive, so each tail pins more strongly than its sheet. For the example, the pair factor drops from 0.133 to 0.036 and the offset from 0.241 to 0.204 eV. As a test, Poisson's equation was solved numerically across the whole junction with these tails and the tabulated inputs. The resulting offset agreed with equations (4) and (5) to better than 0.1 meV.

Q: You also froze the density of states in energy. Is linear response justified?

A: For this example, largely. Let the densities vary as $D_i(1\pm w/E_1)$, with $E_1=0.5$ eV and opposite signs on the two sides, so that their effects add. The charge gains a term quadratic in $w$. Solving the sheet equations with this term shifts the offset by 1.2 meV. For the sheets, the shift is small because the surviving displacements, 0.02 and 0.03 eV, are small compared with $E_1$. In the exponential tails, the states nearest the plane are displaced by about 0.2 eV, yet the same slopes still shift the offset by less than 2 meV. The shift would grow for a larger CNL difference or a density with sharp structure near the CNL. With the same slopes, thermal smearing at 300 K can contribute about 4 meV.

Q: Real layers are doped. Your neutrality condition leaves that out.

A: It does. To size the effect, put the depletion charges, $+Q$ for $b$ and $-Q$ for $a$, at the sheets. This choice of place separates their effect on the interface dipole from the ordinary band bending over the depletion layers. Let $s_b$ now be the total charge at sheet $b$, $r=1/D_a+1/D_b$, and $u$ the sum of the two terms $e^2\delta_i/\varepsilon_i$. The gap states hold $s_b-Q$ on side $b$ and the opposite on side $a$, so

$$w_b-w_a=r(s_b-Q)=(\Phi_a-\Phi_b)-us_b .$$

The second equality gives $s_b=(\Phi_a-\Phi_b+rQ)/(r+u)$. Putting it back, with $S=r/(r+u)$,

$$w_b-w_a=S(\Phi_a-\Phi_b)-(1-S)rQ .$$

A depletion layer of width $d$ and doping $N_d$ bends the bands by $B=e^2N_dd^2/2\varepsilon$ and holds $Q=N_dd=\sqrt{2\varepsilon N_dB/e^2}$. For $N_d=10^{17}$ cm$^{-3}$, $B=1$ eV and a bulk relative permittivity of 12.9, this gives $Q=1.19\times10^{12}$ cm$^{-2}$, or 0.0119 nm$^{-2}$. The shift is $-0.867\times0.417\times0.0119=-0.0043$ eV. The depletion charge is about a tenth of the dipole charge, but in this model the gap states compensate most of it. That compensation treats the tabulated densities as real states that can hold net charge. Such states would also pin $E_F$ at the interface about 0.9 eV below the GaAs conduction edge, and a net charge of order $10^{15}$ cm$^{-2}$ would be needed to lift it to that edge. A good GaAs/AlAs interface is not pinned in this way: modulation-doped structures hold electron gases there with only about $10^{12}$ cm$^{-2}$. The $-0.0043$ eV is therefore a result of the model, not an estimate for such a junction.

Q: Which input should I worry about most?

A: Between affinities and neutrality levels, equation (6) decides at fixed $S$. An affinity error at fixed $b_i$ enters with weight $S$, an error in $b_i$ with weight $1-S$. Suppose each quantity is wrong by 0.1 eV, in opposite senses on the two sides. Wrong affinities then move the offset by $0.2\times0.133=0.027$ eV, and wrong CNL positions in the gap by $0.2\times0.867=0.173$ eV. In a strongly pinned pair, a better affinity measurement helps little if the neutrality levels remain uncertain.

Q: So how does the result stand beside a real GaAs/AlAs junction?

A: The measured valence offset is roughly 0.5 eV, close to the model's 0.50 eV. With an input uncertainty that can reach 0.20 eV when the affinity and CNL errors above add, this closeness does not establish the model's accuracy. Gap-state densities of a few $10^{14}$ eV$^{-1}$cm$^{-2}$ are a usual order of magnitude for metal contacts. The assumption most open to doubt is that they carry over to a semiconductor partner. In this example $E_F$ and both CNLs lie inside both gaps, so an ideal interface has no band states at those energies that could tail across. Charge can still shift, because the filled valence states polarize, but the tabulated densities then stand for an effective linear response whose size is assumed, not derived. Halving both densities, with everything else fixed, raises the offset by 0.039 eV, and making them ten times smaller raises it by 0.18 eV. A layer permittivity of 10 instead of 4, closer to the bulk values, raises it by 0.055 eV; replacing sheets by tails lowers it by 0.037 eV. Rough estimates for lattice strain give 16 meV for the splitting of the X valleys and 10 meV from the volume change. The latter uses a deformation potential of 8 eV, typical of the $\Gamma$ gap, and is a generous size for an X edge. Heating by 100 K gives a few meV if only the unequal shrinkage of the gaps is counted. A dipole from the interface bonds, placed at the plane, would be screened by the gap-state response of this model, so that only the fraction $S$ of it reaches the offset. Neither such a dipole nor charge in interface defects is sized here.

Q: Can I at least use 0.24 eV as the barrier for electrons entering AlAs?

A: That is the model's step from the GaAs edge to the X minimum of AlAs. The $\Gamma$ minimum of AlAs lies higher, about 1.08 eV above the GaAs edge for a rough $\Gamma$ gap. GaAs electrons start in the $\Gamma$ valley, so reaching the lower edge requires a change of valley. Which step controls a current depends, among other things, on how strongly the interface and scattering mix the valleys, and a band offset alone does not decide that. The inputs behind the rough estimates for strain, heating and the $\Gamma$ minimum are set in the program.

## Computed results

```
GaAs affinity: 4.07 eV
GaAs gap: 1.42 eV
GaAs CNL above valence edge: 0.50 eV
GaAs CNL below conduction edge: 0.92 eV
GaAs CNL below vacuum: 4.99 eV
GaAs gap states: 6.0 1e14 /(eV cm2)
AlAs affinity: 3.50 eV
AlAs gap: 2.16 eV
AlAs CNL above valence edge: 1.05 eV
AlAs CNL below conduction edge: 1.11 eV
AlAs CNL below vacuum: 4.61 eV
AlAs gap states: 4.0 1e14 /(eV cm2)
sheet distance on each side, tail length: 0.30 nm
interface relative permittivity: 4.0
GaAs metal pinning factor: 0.109
AlAs metal pinning factor: 0.156
GaAs response p: 1.524 eV nm2
AlAs response p: 1.607 eV nm2
pair pinning factor S: 0.133
CNL depth difference, GaAs minus AlAs: 0.380 eV
surviving CNL mismatch: 0.051 eV
vacuum step, AlAs minus GaAs: -0.329 eV
dipole charge on each side: 1.21 1e13 e/cm2
GaAs CNL minus Fermi level: -0.020 eV
AlAs CNL minus Fermi level: 0.030 eV
conduction offset: 0.241 eV
conduction offset: 3.85 1e-20 J
valence edge of GaAs above AlAs: 0.499 eV
offset, affinity rule (S=1): 0.570 eV
offset, CNL alignment (S=0): 0.190 eV
offset with GaAs factor: 0.232 eV
offset with AlAs factor: 0.249 eV
pair factor, exponential tails: 0.0363
offset, exponential tails: 0.204 eV
shift, CNLs wrong by 0.1 eV, opposite: 0.173 eV
shift, affinities wrong by 0.1 eV, opposite: 0.027 eV
shift, gap-state densities halved: 0.039 eV
density-of-states slope energy: 0.5 eV
shift, sloped density of states: 1.21 meV
size, thermal smearing at 300 K: 3.8 meV
doping: 1.0 1e17 /cm3
band bending: 1.0 eV
depletion charge: 1.19 1e12 e/cm2
shift, depletion charge: -4.3 meV
shift, heating by 100 K: 5.0 meV
size, volume strain: 10.4 meV
size, strain splitting of X valleys: 15.6 meV
offset to AlAs Gamma minimum: 1.08 eV
```
